# Defect densities for a Fermi shift: free surface and metal contact

## Two charged sheets

Take a sheet of negative charge with $\sigma$ electrons per unit area, embedded in a medium of permittivity $\kappa$, and put an equal positive charge on a parallel sheet at distance $\ell$. In atomic units, where the electron charge and $4\pi\varepsilon_0$ are one, the field between the sheets is $4\pi\sigma/\kappa$. The energy of an electron therefore differs between them by

$$\Delta=\frac{4\pi\sigma\ell}{\kappa},\qquad\text{so that}\qquad \sigma=\frac{\kappa\Delta}{4\pi\ell}. \tag{1}$$

For a fixed energy difference, the charge needed is inversely proportional to the distance of the countercharge. This governs the number of defects that can move the Fermi level in a semiconductor.

Consider an n-type semiconductor whose bands are flat up to its surface. Acceptor defects near the surface capture electrons and become negative. They raise the bands there, so the Fermi level, which is constant in equilibrium, lies closer to the valence band at the surface than in the interior. The distance it has moved relative to the band edges is $\Delta$, here 0.5 eV. What differs between a free surface and a metal contact is where the positive countercharge sits.

**Free surface.** The countercharge consists of ionized donors of density $N$, spread over a depletion layer of width $w$. Their mean distance from the surface is $w/2$, and neutrality requires $\sigma=Nw$. Equation (1) with $\ell=w/2$ gives

$$\Delta=\frac{2\pi Nw^2}{\kappa},\qquad w=\sqrt{\frac{\kappa\Delta}{2\pi N}}. \tag{2}$$

To use eV and angstrom, each product of two charges is multiplied by $e^2=14.40$ eV Å. Take as model parameters $\kappa=12$ and $N=10^{-7}$ Å$^{-3}$. Then

$$w=\sqrt{\frac{12\times0.5}{2\pi\times14.40\times10^{-7}}}\ \text{Å}=814\ \text{Å},\qquad \sigma=Nw=8.1\times10^{-5}\ \text{Å}^{-2}.$$

**Beneath a metal.** Let the defects lie $d=5$ Å below the interface with an ideal metal. The countercharge can now sit on the metal surface, so $\ell=d$:

$$\sigma=\frac{12\times0.5}{4\pi\times14.40\times5}\ \text{Å}^{-2}=6.6\times10^{-3}\ \text{Å}^{-2}.$$

The ratio of the two densities is $(w/2)/d=w/(2d)\approx81$. The estimate leaves three things open: how the countercharge divides between metal and donors, what happens when the metal screens over a finite length, and how temperature enters.

## The controlled derivation

### Conventions

Let $x$ increase into the semiconductor, whose surface is at $x=0$. The defects form a uniform sheet at $x=d$. The function $u(x)$ is the electron energy due to the electrostatic potential, measured from the deep interior, so $u\to0$ there and $u(d)=\Delta>0$. Since an electron has charge $-1$, $u$ is minus the potential, and Poisson's equation becomes

$$\kappa u''=4\pi\rho, \tag{3}$$

where $\rho$ is the charge density, positive for ionized donors.

All donors are taken as ionized. The electrons are non-degenerate, with density $Ne^{-u/T}$, where $T$ is the temperature in energy units. Holes are neglected, which requires the Fermi level to remain well above the valence band after the shift. All potentials are averaged over planes parallel to the surface.

Each defect can hold one electron. The density $\sigma$ below is that of charged defects, and is thus the smallest defect density that can produce the shift.

### Charge stored behind the defects

For $x>d$ the charge density is $\rho=N(1-e^{-u/T})$. Multiplying (3) by $u'$ makes both sides total derivatives:

$$\frac{\kappa}{2}\frac{d}{dx}(u')^2=4\pi N\frac{d}{dx}\left(u+Te^{-u/T}\right).$$

Deep inside, $u$ and $u'$ vanish and the last bracket equals $T$. Integration from there to a point with energy $u$ gives

$$\frac{\kappa}{2}(u')^2=4\pi N\left[u-T\left(1-e^{-u/T}\right)\right]. \tag{4}$$

The positive charge per area behind the sheet, called $Q$, follows from integrating (3) over $x>d$:

$$Q=\int_{d^+}^{\infty}\rho\,dx=\frac{\kappa}{4\pi}\left[0-u'(d^+)\right]=\frac{\kappa}{4\pi}|u'(d^+)|,$$

because $u$ falls with depth and $u'(d^+)$ is negative. Inserting (4) at $u=\Delta$, the prefactor under the root is $(\kappa/4\pi)^2(8\pi N/\kappa)=\kappa N/2\pi$, and

$$Q(\Delta)=\sqrt{\frac{\kappa N}{2\pi}\left[\Delta-T\left(1-e^{-\Delta/T}\right)\right]}. \tag{5}$$

This has two simple limits. For $\Delta\gg T$ the bracket is $\Delta-T$, and to leading order $Q=\sqrt{\kappa N\Delta/2\pi}=Nw$, the earlier estimate. For $\Delta\ll T$ the expansion $1-e^{-\Delta/T}\approx\Delta/T-\Delta^2/2T^2$ turns the bracket into $\Delta^2/2T$, so that

$$Q\approx\Delta\sqrt{\frac{\kappa N}{4\pi T}}=\frac{\kappa\Delta}{4\pi L},\qquad L=\sqrt{\frac{\kappa T}{4\pi N}}. \tag{6}$$

A small shift is thus screened over the Debye length $L$, which takes the place of $\ell$ in (1).

### Free surface

No field leaves the crystal at a free surface without other charges, so the semiconductor must balance the defects by itself. If the few donors in front of the defect plane are neglected,

$$\sigma_{\text{free}}=Q(\Delta). \tag{7}$$

At 300 K, $T=0.0259$ eV. The exponential in (5) is negligible at $\Delta=0.5$ eV, and the thermal term lowers the density by the factor $\sqrt{1-T/\Delta}=0.974$:

$$\sigma_{\text{free}}=0.974\times8.14\times10^{-5}\ \text{Å}^{-2}=7.93\times10^{-5}\ \text{Å}^{-2},$$

or $7.9\times10^{11}$ cm$^{-2}$.

The neglected donors have a density $Nd=5\times10^{-7}$ Å$^{-2}$ per area, about 0.6% of $\sigma_{\text{free}}$. If the defects lie 5 Å deep, these donors cancel that part of their charge, and the shift falls slightly short. A numerical solution of Poisson's equation by finite volumes, with the donors kept, gives 0.494 eV instead of 0.500 eV.

### Beneath a metal

Let a metal occupy $x<-g$, with a vacuum gap $g$ between it and the semiconductor. A direct contact has $g=0$; keeping the gap shows how close the metal must be. The metal is in electrical equilibrium with the semiconductor, and its work function is first chosen so that the bands are flat without defects. Both cases then start from the same state.

In the metal, linear Thomas–Fermi screening gives $u''=u/\lambda^2$, with screening length $\lambda$ and background permittivity one. The solution that vanishes deep in the metal is $u=u_m e^{(x+g)/\lambda}$, where $u_m$ is the value at the metal surface. The charge per area induced on the metal is

$$\sigma_{\text{im}}=\frac{1}{4\pi}\int_{-\infty}^{-g}u''\,dx=\frac{u'(-g)}{4\pi}=\frac{u_m}{4\pi\lambda}.$$

It is positive: the raised electron energy drives electrons away from the metal surface. The energy rise from the deep metal to the defect plane has three parts:

- Inside the metal, $u_m=4\pi\sigma_{\text{im}}\lambda$.
- Across the gap, where the slope stays at $4\pi\sigma_{\text{im}}$, the rise is $4\pi\sigma_{\text{im}}g$.
- In the semiconductor, continuity of $\kappa u'$ reduces the slope to $4\pi\sigma_{\text{im}}/\kappa$, and the rise is $4\pi\sigma_{\text{im}}d/\kappa$.

Donors in front of the sheet are again neglected. Adding the parts,

$$\Delta=4\pi\sigma_{\text{im}}t,\qquad t=\frac d\kappa+g+\lambda. \tag{8}$$

The length $t$ is the thickness of an equivalent vacuum capacitor.

Integrating (3) across the sheet, whose charge is $-\sigma$ per area, gives

$$\kappa u'(d^+)-\kappa u'(d^-)=-4\pi\sigma.$$

On the left, $\kappa u'(d^+)=-4\pi Q$ and $\kappa u'(d^-)=4\pi\sigma_{\text{im}}$. Hence $\sigma=\sigma_{\text{im}}+Q$, and with (8)

$$\sigma_{\text{metal}}=\frac{\Delta}{4\pi t}+Q(\Delta). \tag{9}$$

The defect plane is connected to two capacitors in parallel, the metal on one side and the depletion layer on the other. To raise the plane by $\Delta$, both must be charged. At a free surface the first capacitor is absent.

### The ratio

Dividing (9) by (7),

$$R=\frac{\sigma_{\text{metal}}}{\sigma_{\text{free}}}=1+\frac{\Delta}{4\pi t\,Q(\Delta)}. \tag{10}$$

For $\Delta\gg T$ we may set $Q\approx Nw$. Equation (2) gives $\Delta/4\pi=Nw^2/2\kappa$, and therefore

$$R\approx1+\frac{w}{2\kappa t}. \tag{11}$$

For an ideal metal in contact, $\kappa t=d$ and the second term is the earlier estimate $w/(2d)$. In the opposite limit $\Delta\ll T$, equation (6) gives $R\approx1+L/(\kappa t)$, independent of the shift.

The claim that a metal demands far more defects thus carries a condition, which for $\Delta\gg T$ is $w\gg2\kappa t$.

## Numbers for a contact

Keep $d=5$ Å and $g=0$, and give the metal a screening length $\lambda=0.5$ Å. Then

$$t=\frac{5}{12}\ \text{Å}+0.5\ \text{Å}=0.917\ \text{Å},$$

$$\sigma_{\text{im}}=\frac{0.5}{4\pi\times14.40\times0.917}\ \text{Å}^{-2}=3.01\times10^{-3}\ \text{Å}^{-2}.$$

Adding $Q=0.08\times10^{-3}$ Å$^{-2}$ gives

$$\sigma_{\text{metal}}=3.09\times10^{-3}\ \text{Å}^{-2},$$

or $3.1\times10^{13}$ cm$^{-2}$. The ratio to the free surface is 39; the simple form (11) gives 38.

The metal carries the fraction $1-1/R$, about 97%, of the countercharge. That charge is effective at cancelling the field of the defects because it is close to them, so each defect contributes little to the shift.

The converse question shows this directly. Suppose the density that moves the free surface by 0.5 eV, $7.93\times10^{-5}$ Å$^{-2}$, is placed beneath the metal. If $Q$ is neglected in (9), the shift is

$$4\pi\times14.40\times0.917\times7.93\times10^{-5}\ \text{eV}=0.013\ \text{eV}.$$

Solving (9) numerically with $Q$ included gives 0.012 eV, about half the thermal energy.

## Comparison with the first estimate

For the free surface the estimate and the derivation differ by the thermal correction of 2.6%. For the metal they differ by a factor of about two, and the cause is $\lambda$. The 5 Å of semiconductor count as only $5/12=0.42$ Å of vacuum, so half an angstrom of field penetration into the metal more than doubles $t$.

With $\lambda=0$, equation (9) gives $6.7\times10^{-3}$ Å$^{-2}$ and a ratio of 85. This exceeds the estimated 81 because the donors must still be charged as well, and because the thermal term lowers the free-surface density.

The choice of $\lambda$ therefore matters more than the thermal term or the donor charge. Linear screening and a bulk permittivity are both rough descriptions within a few angstroms of an interface, and electron states of the metal that reach into the semiconductor are left out. The result is best read as a ratio of a few tens within this model.

## When the difference shrinks

**Distance of the metal.** Equation (11) gives $R=2$ when $t=w/(2\kappa)=34$ Å. A vacuum gap enters $t$ at full length, undivided by $\kappa$, and so acts strongly. With the other parameters unchanged, (9) gives:

| Gap (Å) | Density (Å$^{-2}$) | Ratio |
|---:|---:|---:|
| 0 | $3.1\times10^{-3}$ | 39 |
| 10 | $3.3\times10^{-4}$ | 4.2 |
| 100 | $1.1\times10^{-4}$ | 1.35 |
| 1000 | $8.2\times10^{-5}$ | 1.03 |

As $g\to\infty$ the first term of (9) vanishes and the free surface is recovered.

**Depth of the defects.** In direct contact, defects at 10 Å need $2.2\times10^{-3}$ Å$^{-2}$, and defects at 20 Å need $1.4\times10^{-3}$ Å$^{-2}$. The ratios are 27 and 17. Doubling the depth does not halve the density, because the part $\lambda$ of $t$ stays fixed, as does the smaller term $Q$ in (9).

**Doping.** Since $w\propto N^{-1/2}$, the excess $R-1$ falls as $N^{-1/2}$. For donor densities of $10^{-8}$, $10^{-7}$ and $10^{-6}$ Å$^{-3}$ the ratio is 121, 39 and 13. Nearly all of this change comes from the free surface, whose density rises from $2.5\times10^{-5}$ to $2.5\times10^{-4}$ Å$^{-2}$. Beneath the metal it rises only from $3.0\times10^{-3}$ to $3.3\times10^{-3}$ Å$^{-2}$.

Formally, (11) falls to 2 when $w=2\kappa t=22$ Å, which requires $N\approx1.4\times10^{-4}$ Å$^{-3}$. The mean distance between donors, $N^{-1/3}\approx19$ Å, is then about as large as $w$, and a smooth donor charge is no longer a sound description. At this density, $1.4\times10^{20}$ cm$^{-3}$, the electrons are also degenerate in silicon or GaAs, and the donors in front of the sheet, $Nd$, amount to about a quarter of $Nw$, so the derivation no longer applies.

**A different starting point.** If the work function of the metal does not match, the contact adds a constant offset $U$ to the energy, and (9) becomes

$$\sigma=\frac{u(d)-U}{4\pi t}+Q(u(d)).$$

Let $u_i\ge0$ be the band bending without defects, for which $\sigma=0$, and $u_f$ the final value. Subtracting the two equations removes $U$:

$$\sigma=\frac{u_f-u_i}{4\pi t}+Q(u_f)-Q(u_i).$$

The metal term depends only on the change $u_f-u_i$. The cost of a 0.5 eV shift beneath the metal is therefore nearly independent of the initial barrier as long as this term dominates and holes remain negligible at $u_f$. In silicon with $10^{17}$ donors per cm$^3$, holes outnumber the donors at the defect plane once $u_f$ exceeds about 0.8 eV, and their charge soon adds to the cost.

## From charged defects to all defects

A defect level near the Fermi energy is only partly filled. If its mean occupation is $f$, a total density $n$ carries the charge $nf$, and the required number is $n=\sigma/f$. In mean field, $f$ depends on the position of the level relative to the Fermi energy at the defect plane. For the same kind of defect and the same final $\Delta$, this position is the same in both situations. The factor $1/f$ then cancels from the ratio, and (10) holds for total densities too.

Suppose the level reaches the Fermi energy just when the shift is 0.5 eV, and take the degeneracy factor as one. Then $f=1/2$ and both densities double, to $1.6\times10^{-4}$ Å$^{-2}$ at the free surface and $6.2\times10^{-3}$ Å$^{-2}$ beneath the metal. If the number is not doubled, the numerical Poisson solution with self-consistent occupation gives shifts of 0.43 eV and 0.45 eV. The shortfall is only two to three times $T$: as the bands drop, the level sinks below the Fermi energy and fills, which restores most of the missing charge.

## Point charges instead of a sheet

The mean spacing $\sigma^{-1/2}$ is 112 Å at the free surface and 18 Å beneath the metal. Both exceed the 5 Å between defects and metal, so it must be asked what the uniform sheet means.

For an ideal metal the question can be answered by direct summation. Each defect at depth $d$ has an opposite image charge at $-d$. An electron at distance $r$ from the defect and $r'$ from the image has the energy $(1/r-1/r')/\kappa$. Take a square lattice of density $6.63\times10^{-3}$ Å$^{-2}$, which by (1) gives an average shift of 0.5 eV; its spacing is 12.3 Å. Donor charge is left out. Summing over the lattice, with a uniform layer beyond a large radius, gives:

| Depth (Å) | Behind a defect (eV) | Between defects (eV) |
|---:|---:|---:|
| 10 | 0.540 | 0.477 |
| 15 | 0.503 | 0.498 |
| 25 | 0.500 | 0.500 |

The lateral variation dies out because, in a potential of lateral period $a$ that obeys Laplace's equation, every part that varies along the plane decays with depth at least as fast as $e^{-2\pi x/a}$. Beyond about one spacing behind such a lattice, the semiconductor sees the shift of the uniform sheet. Defects placed independently at random leave a variation that decays more slowly, roughly in inverse proportion to the depth. At the same density, its standard deviation is still about 0.05 eV at a depth of 25 Å, although the average remains 0.5 eV.

At the defects themselves the sheet is a poorer guide. The energy at one defect due to all the others and their images is 0.24 eV, less than half the average. The interaction of a defect with its own image is a further effect that the sheet does not treat separately. For defects on a lattice, the count of charged defects needed for an average shift of 0.5 eV is unaffected: Poisson's equation can be averaged over each plane, and the lateral variation of the lattice has died out at the depths where electrons remain. The cancellation of $f$ and the doubling for a half-filled level are mean-field statements, and discrete charges can undo them. On the lattice above, a defect lies 0.26 eV, about ten times $T$, below the sheet value, whereas at the free surface, with a spacing of 112 Å, the lowering is only about 0.07 eV. A level that the sheet would make half filled is then essentially full beneath the metal, so $f$ need not be the same in the two situations.
